# Finite dispersion energy at the polarization catastrophe of two Drude oscillators: verification in Python

```python
"""
Result under test: two identical isotropic Drude oscillators, coupled as point
dipoles, have the zero-temperature interaction energy
  E/(hbar w0) = [sqrt(1-2a)+sqrt(1+2a)+2sqrt(1-a)+2sqrt(1+a)-6]/2,  a = alpha/R^3,
finite (-0.361) at a = 1/2. Beyond it the formula is complex because the
Hamiltonian has no lower bound. For 1/2 < a < 1 the imaginary part of E has size
hbar lam/2, while the survival probability of a centred Gaussian packet in the
unstable mode decays at the late rate lam.
Symbols: w0 oscillator frequency, alpha polarizability volume, R separation,
Rc = (2 alpha)^(1/3), lam = w0 sqrt(2a-1) growth rate of the unstable mode.
Model tests use hbar = m = w0 = 1. The example is an oscillator fitted to the
polarizability and dipole variance of the free phosphorus atom (UHF); its London
coefficient is about 1.4 times the atom's own at that level.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal, block_diag
from scipy.special import erf
from pyscf import gto, scf


def pair_energy(a):
    """Closed formula; complex for a > 1/2, on the decaying branch."""
    root = lambda y: np.conj(np.sqrt(complex(y)))
    value = 0.5 * (root(1 - 2*a) + root(1 + 2*a)
                   + 2*root(1 - a) + 2*root(1 + a) - 6)
    return value if a > 0.5 else value.real


def energy_slope(a):
    """dE/da in the stable range."""
    return 0.5 * (-1/np.sqrt(1 - 2*a) + 1/np.sqrt(1 + 2*a)
                  - 1/np.sqrt(1 - a) + 1/np.sqrt(1 + a))


# ---- Coulomb energy of two charge pairs: Hessian by finite differences ----
def coulomb(displacements, R=1.0):
    r1, r2 = displacements[:3], displacements[3:]
    axis = np.array([0.0, 0.0, R])
    n = np.linalg.norm
    return 1/R - 1/n(axis + r2) - 1/n(axis - r1) + 1/n(axis + r2 - r1)


step = 1e-3
unit = np.eye(6) * step
hessian = np.array([[(coulomb(unit[i] + unit[j]) - coulomb(unit[i] - unit[j])
                      - coulomb(unit[j] - unit[i]) + coulomb(-unit[i] - unit[j]))
                     / (4*step**2) for j in range(6)] for i in range(6)])
a_test = 0.4
squares = np.linalg.eigvalsh(np.eye(6) + a_test*hessian)
expected = np.sort([1 - 2*a_test, 1 + 2*a_test] + 2*[1 - a_test, 1 + a_test])
assert np.allclose(squares, expected, atol=2e-4)


# ---- quantum ground state in a product number basis, no normal modes ----
def two_oscillators(coupling, size):
    ladder = np.diag(np.sqrt(np.arange(1, size)), 1)
    x = (ladder + ladder.T) / np.sqrt(2)
    number = np.diag(np.arange(size) + 0.5)
    one = np.eye(size)
    xx = np.kron(x, x)
    h = np.kron(number, one) + np.kron(one, number) + coupling*xx
    e, v = eigh(h, subset_by_index=[0, 0])
    v = v[:, 0]
    soft = (np.kron(x, one) + np.kron(one, x)) / np.sqrt(2)
    soft_v = soft @ v
    return e[0], coupling * (v @ (xx @ v)), soft_v @ soft_v


e_ax, v_ax, soft_variance = two_oscillators(-2*a_test, 32)
e_tr, v_tr, _ = two_oscillators(a_test, 32)
diagonal_energy = e_ax + 2*e_tr - 3
assert abs(diagonal_energy - pair_energy(a_test)) < 1e-6
assert abs(v_ax + 2*v_tr - a_test*energy_slope(a_test)) < 1e-5
assert abs(soft_variance - 0.5/np.sqrt(1 - 2*a_test)) < 1e-5

# At threshold the lowest level creeps down to a finite edge;
# above threshold it falls without limit as the basis grows.
sizes = (10, 20, 40)
at_edge = [two_oscillators(-1.0, n)[0] for n in sizes]
beyond = [two_oscillators(-1.2, n)[0] for n in sizes]
edge = np.sqrt(2)/2
assert at_edge[0] > at_edge[1] > at_edge[2] > edge
assert at_edge[2] - edge < 0.05
assert beyond[2] < 0 and beyond[1] - beyond[2] > beyond[0] - beyond[1] > 0

# ---- power series at its radius of convergence ----
critical = pair_energy(0.5)
terms = 400000
n = np.arange(terms)
binomial = np.concatenate(([1.0], np.cumprod((0.5 - n)/(n + 1))))
even = np.arange(2, terms, 2)
series = np.sum(binomial[even] * (1 + 2*0.5**even.astype(float)))
assert abs(series - critical) < 1e-3      # tail falls only as terms**(-1/2)


# ---- imaginary-frequency integral, below, at and beyond threshold ----
def log_integral(a):
    lam = np.sqrt(max(2*a - 1, 0.0))

    def log_det(u):
        chi = 1/(1 + u*u)
        soft = (u*u + 1 - 2*a)*chi
        return (np.log(abs(soft)) + np.log1p(2*a*chi)
                + 2*np.log1p(-(a*chi)**2))
    cuts = [0.0, lam, 2.0] if lam > 0 else [0.0, 2.0]
    total = sum(quad(log_det, lo, hi, limit=300)[0]
                for lo, hi in zip(cuts[:-1], cuts[1:]))
    total += quad(log_det, 2.0, np.inf, limit=300)[0]
    # length of the frequency range on which the determinant is negative
    u = (np.arange(200000) + 0.5)*1e-5
    negative = np.sum(u*u + 1 - 2*a < 0)*1e-5
    return total/(2*np.pi), negative/2


for a in (0.3, 0.5, 0.6):
    real_part, imaginary_size = log_integral(a)
    assert abs(real_part - np.real(pair_energy(a))) < 1e-5
    assert abs(imaginary_size - abs(np.imag(pair_energy(a)))) < 2e-5

# ---- the diverging force does finite work ----
work = quad(energy_slope, 0, 0.5, limit=300)[0]
assert abs(work - critical) < 1e-5
london = lambda a: -0.75*a*a
assert abs(pair_energy(0.01)/london(0.01) - 1) < 1e-3

# ---- inverted oscillator: survival of a Gaussian packet (lam = 1) ----
k = np.arange(899)
levels, vectors = eigh_tridiagonal(np.zeros(900),
                                   -0.5*np.sqrt((2*k + 1.0)*(2*k + 2.0)))
survival = lambda t: abs(np.sum(vectors[0]**2*np.exp(-1j*levels*t)))**2
assert abs(survival(2.0) - 1/np.cosh(2.0)) < 1e-6
late_rate = np.log(survival(2.0)/survival(2.5))/0.5
assert abs(late_rate - 1) < 0.03          # remaining transient is exp(-2 t)

# ---- free energy of a soft mode from an explicit partition sum ----
soft_free = []
for x in (1e-2, 1e-3):
    z = np.sum(np.exp(-x*(np.arange(60000) + 0.5)))
    soft_free.append(-np.log(z))
    assert abs(soft_free[-1] - np.log(x)) < 1e-4
assert soft_free[1] < soft_free[0] - 2

# ---- one Drude oscillator: variance and response fix its frequency ----
b = np.diag(np.sqrt(np.arange(1, 40)), 1)
x_op = (b + b.T)/np.sqrt(2)
h_free = np.diag(np.arange(40) + 0.5)
ground = eigh(h_free - 0.01*x_op)[1][:, 0]
response = (ground @ x_op @ ground)/0.01
assert abs(2*(x_op @ x_op)[0, 0]/response - 1) < 1e-6


# ---- phosphorus atom ----
def atom_scf(basis):
    mol = gto.M(atom='P 0 0 0', basis=basis, spin=3, unit='Bohr', verbose=0)
    mf = scf.UHF(mol)
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-11, 1e-7, 150
    mf.kernel()
    assert mf.converged
    return mol, mf


mol, mf = atom_scf('aug-cc-pvtz')
dm = mf.make_rdm1()
position = mol.intor('int1e_r')
second = mol.intor('int1e_rr').reshape(3, 3, mol.nao, mol.nao)
variance = [sum(np.sum(d*second[i, i]) - np.trace(d @ position[i] @ d @ position[i])
                for d in dm) for i in range(3)]
assert np.ptp(variance) < 1e-3*variance[2]
h_core = mf.get_hcore()
field = 0.002


def induced(direction, strength):
    run = scf.UHF(mol)
    run.conv_tol, run.conv_tol_grad, run.max_cycle = 1e-11, 1e-7, 150
    run.get_hcore = lambda *args: h_core + strength*position[direction]
    run.kernel(dm0=dm)
    assert run.converged
    return -np.sum(run.make_rdm1().sum(axis=0)*position[direction])


alpha_x, alpha_z = [(induced(i, field) - induced(i, -field))/(2*field)
                    for i in (0, 2)]
assert abs(alpha_x/alpha_z - 1) < 2e-3
alpha = alpha_z
w0 = 2*variance[2]/alpha
bohr = sc.value('Bohr radius')*1e9
hartree = sc.value('Hartree energy in eV')
w0_ev = w0*hartree
rc = (2*alpha)**(1/3)
rc_nm = rc*bohr


# electrons of one atom beyond a given radius (spherical density)
def electrons_beyond(radius):
    nodes, weights = np.polynomial.legendre.leggauss(400)
    lo, hi = np.log(radius), np.log(30.0)
    t = 0.5*(hi - lo)*nodes + 0.5*(hi + lo)
    r = np.exp(t)
    points = np.zeros((400, 3))
    points[:, 2] = r
    ao = mol.eval_gto('GTOval_sph', points)
    rho = np.einsum('pi,ij,pj->p', ao, dm.sum(axis=0), ao)
    return 0.5*(hi - lo)*np.sum(weights*4*np.pi*r**3*rho)


assert abs(electrons_beyond(1e-5) - 15) < 2e-3
outside = electrons_beyond(rc/2)

# high-spin pair at Rc: electrostatics, overlap and exchange at UHF level
small_mol, small = atom_scf('aug-cc-pvdz')
pair = gto.M(atom=[['P', (0, 0, 0)], ['P', (0, 0, rc)]], basis='aug-cc-pvdz',
             spin=6, unit='Bohr', verbose=0)
guess = np.array([block_diag(d, d) for d in small.make_rdm1()])
pair_mf = scf.UHF(pair)
pair_mf.max_cycle = 100
pair_mf.kernel(dm0=guess)
if not pair_mf.converged:
    pair_mf = pair_mf.newton()
    pair_mf.kernel(dm0=guess)
assert pair_mf.converged
uhf_interaction = (pair_mf.e_tot - 2*small.e_tot)*hartree

# Gaussian-smeared dipoles; potential erf(R/s)/R, s fixed by alpha
s = (4*alpha/(3*np.sqrt(np.pi)))**(1/3)


def smeared(R):
    g = 2/(np.sqrt(np.pi)*s)*np.exp(-(R/s)**2)
    first = -erf(R/s)/R**2 + g/R
    curvature = 2*erf(R/s)/R**3 - 2*g/R**2 - 2*g/s**2
    return -alpha*curvature, -alpha*first/R


potential = lambda R: erf(R/s)/R
d = 1e-3
numeric = -alpha*(potential(rc + d) - 2*potential(rc) + potential(rc - d))/d**2
assert abs(numeric - smeared(rc)[0]) < 1e-4
couplings = np.array([smeared(R) for R in np.linspace(0.1*s, 10*s, 2000)])
largest = np.max(np.abs(couplings))
assert largest < 1
c_ax, c_tr = smeared(rc)
smeared_energy = 0.5*(np.sqrt(1 + c_ax) + np.sqrt(1 - c_ax)
                      + 2*np.sqrt(1 + c_tr) + 2*np.sqrt(1 - c_tr) - 6)

temperature = 300.0
kt = sc.k*temperature/sc.e
window = rc_nm*((1 - (kt/w0_ev)**2)**(-1/3) - 1)

print(f"critical energy, formula: {critical:.6f} hbar w0")
print(f"critical energy, series of {terms} orders: {series:.5f} hbar w0")
print(f"critical energy, log integral: {log_integral(0.5)[0]:.6f} hbar w0")
print(f"critical energy, integrated force: {work:.6f} hbar w0")
print(f"second-order London energy at Rc: {london(0.5):.4f} hbar w0")
print(f"ratio full/London at Rc: {critical/london(0.5):.4f}")
print(f"a=0.4: diagonalized energy {diagonal_energy:.6f} hbar w0")
print(f"a=0.4: formula energy {pair_energy(0.4):.6f} hbar w0")
print(f"axial continuum edge at a=0.5: {edge:.5f} hbar w0")
for size, e1, e2 in zip(sizes, at_edge, beyond):
    print(f"basis {size} per site: lowest axial level a=0.5 {e1:.4f}, "
          f"a=0.6 {e2:.4f} hbar w0")
print(f"inverted mode, centred Gaussian: late decay rate of survival {late_rate:.4f} lam")
print("--- Drude model fitted to the phosphorus atom, UHF/aug-cc-pVTZ ---")
print(f"polarizability volume alpha: {alpha*bohr**3:.6f} nm^3")
print(f"dipole variance per axis: {variance[2]*bohr**2:.6f} e^2 nm^2")
print(f"oscillator quantum hbar w0: {w0_ev:.3f} eV")
print(f"critical separation Rc: {rc_nm:.4f} nm")
for name, square, count in (("axial in-phase", 0.0, 1), ("axial out-of-phase", 2.0, 1),
                            ("transverse low", 0.5, 2), ("transverse high", 1.5, 2)):
    print(f"mode quantum at Rc, {name} (x{count}): {w0_ev*np.sqrt(square):.3f} eV")
print(f"dispersion energy at Rc: {critical*w0_ev:.3f} eV")
print(f"London energy at Rc: {london(0.5)*w0_ev:.3f} eV")
print("R/Rc, E (eV), <V> (eV), one-site cost (eV), attraction (eV/nm):")
for ratio in (2.0, 1.5, 1.1, 1.01, 1.0001, 1.000001):
    a = 0.5/ratio**3
    e_now = pair_energy(a)*w0_ev
    v_now = a*energy_slope(a)*w0_ev
    pull = -3*v_now/(ratio*rc_nm)
    print(f"  {ratio:.6f}  {e_now:.4f}  {v_now:.3f}  {e_now - v_now:.3f}  {pull:.2f}")
a_in = 0.5/0.95**3
continued = pair_energy(a_in)*w0_ev
lam_ev = w0_ev*np.sqrt(2*a_in - 1)
print(f"at 0.95 Rc: a = {a_in:.4f}, hbar lam = {lam_ev:.3f} eV")
print(f"at 0.95 Rc: continued formula, real part {continued.real:.3f} eV")
print(f"at 0.95 Rc: continued formula, imaginary part {continued.imag:.3f} eV")
print(f"at 0.95 Rc: growth time 1/lam = {sc.hbar/sc.e/lam_ev*1e15:.4f} fs")
print("--- effects neglected by the point-dipole model, at Rc ---")
print(f"electrons of one atom beyond Rc/2: {outside:.3f} of 15")
print(f"UHF/aug-cc-pVDZ interaction, high-spin pair: {uhf_interaction:.3f} eV")
print(f"smearing length s: {s*bohr:.4f} nm")
print(f"smeared axial coupling at Rc: {abs(c_ax):.4f} (point dipoles: 1)")
print(f"largest smeared coupling, R from 0.1 s to 10 s: {largest:.4f}")
print(f"smeared dispersion energy at Rc: {smeared_energy*w0_ev:.3f} eV")
print(f"thermal energy at {temperature:.0f} K: {kt:.5f} eV")
print(f"soft quantum below kT only within {window:.2e} nm of Rc")
print("done: every assertion held")
```

It prints:

```
critical energy, formula: -0.361042 hbar w0
critical energy, series of 400000 orders: -0.36060 hbar w0
critical energy, log integral: -0.361042 hbar w0
critical energy, integrated force: -0.361042 hbar w0
second-order London energy at Rc: -0.1875 hbar w0
ratio full/London at Rc: 1.9256
a=0.4: diagonalized energy -0.147760 hbar w0
a=0.4: formula energy -0.147760 hbar w0
axial continuum edge at a=0.5: 0.70711 hbar w0
basis 10 per site: lowest axial level a=0.5 0.7439, a=0.6 -0.6947 hbar w0
basis 20 per site: lowest axial level a=0.5 0.7249, a=0.6 -3.7095 hbar w0
basis 40 per site: lowest axial level a=0.5 0.7157, a=0.6 -10.4854 hbar w0
inverted mode, centred Gaussian: late decay rate of survival 0.9771 lam
--- Drude model fitted to the phosphorus atom, UHF/aug-cc-pVTZ ---
polarizability volume alpha: 0.003761 nm^3
dipole variance per axis: 0.019544 e^2 nm^2
oscillator quantum hbar w0: 14.964 eV
critical separation Rc: 0.1959 nm
mode quantum at Rc, axial in-phase (x1): 0.000 eV
mode quantum at Rc, axial out-of-phase (x1): 21.162 eV
mode quantum at Rc, transverse low (x2): 10.581 eV
mode quantum at Rc, transverse high (x2): 18.327 eV
dispersion energy at Rc: -5.403 eV
London energy at Rc: -2.806 eV
R/Rc, E (eV), <V> (eV), one-site cost (eV), attraction (eV/nm):
  2.000000  -0.0440  -0.088  0.044  0.68
  1.500000  -0.2516  -0.514  0.263  5.25
  1.100000  -1.8845  -4.673  2.789  65.04
  1.010000  -4.1332  -20.668  16.535  313.31
  1.000100  -5.2732  -215.533  210.260  3299.66
  1.000001  -5.3897  -2159.449  2154.059  33062.91
at 0.95 Rc: a = 0.5832, hbar lam = 6.103 eV
at 0.95 Rc: continued formula, real part -5.390 eV
at 0.95 Rc: continued formula, imaginary part -3.052 eV
at 0.95 Rc: growth time 1/lam = 0.1078 fs
--- effects neglected by the point-dipole model, at Rc ---
electrons of one atom beyond Rc/2: 2.913 of 15
UHF/aug-cc-pVDZ interaction, high-spin pair: 7.491 eV
smearing length s: 0.1414 nm
smeared axial coupling at Rc: 0.2803 (point dipoles: 1)
largest smeared coupling, R from 0.1 s to 10 s: 0.9940
smeared dispersion energy at Rc: -0.657 eV
thermal energy at 300 K: 0.02585 eV
soft quantum below kT only within 1.95e-07 nm of Rc
done: every assertion held
```
